# Why 1/ε∞ Gives Too Little Exchange for Localized d States: verification in Python

```python
# Result under test (atomic units inside, eV and angstrom printed).
# Static isotropic screening W(q) = 4 pi epsinv(q)/q^2 acting on a d shell R(r) Y_m gives
#   F^k[W] = (2k+1)(2/pi) int dq epsinv(q) rho_k(q)^2,  rho_k = int r^2 R^2 j_k(qr) dr,
# so the exchange fraction alpha_k = F^k[W]/F^k[bare] is an average of epsinv(q).
# Levine-Louie host: electron gas of density n, transition energies sqrt(D^2+E^2),
# eps_inf = 1 + wp^2/E^2.  Claims: eps(q) <= eps_inf, eps(q) <= Lindhard <= 1 + qTF^2/q^2,
# hence alpha_k > 1/eps_inf and alpha_k stays finite when E -> 0;
# epsinv = 1/eps_inf + beta q^2 at small q, beta = (9/5)(1-1/eps_inf)^2/qTF^2.
# K = F0 + (2/7)(F2+F4): full same-spin shell exchange; Dx = F0 + (3/98)(F2+F4): hole splitting;
# Vp = (2/pi) int (1-epsinv) dq.  Orbital: 3d of free Cu+ at RHF/def2-TZVP.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
HA = sc.physical_constants['Hartree energy in eV'][0]
A0 = sc.physical_constants['Bohr radius'][0] * 1e10

def panels(edges, npt):
    x, w = np.polynomial.legendre.leggauss(npt)
    e = np.asarray(edges, float)
    h, m = 0.5 * np.diff(e), 0.5 * (e[1:] + e[:-1])
    return (m[:, None] + h[:, None] * x).ravel(), (h[:, None] * w).ravel()

# ---------- dielectric model ----------
def gas(n):
    kF = (3 * np.pi**2 * n) ** (1 / 3)
    return kF, np.sqrt(4 * np.pi * n), np.sqrt(4 * kF / np.pi)

def gap(n, einf):
    return 0.0 if np.isinf(einf) else gas(n)[1] / np.sqrt(einf - 1)

XG, WG = panels([0, 1], 40)
def eps(q, n, einf):
    q = np.atleast_1d(np.asarray(q, float))
    kF, wp, qTF = gas(n)
    z, u = q / (2 * kF), gap(n, einf) / (q * kF)
    f = (0.5 + (1 - z*z + u*u) / (8*z) * np.log1p(4*z / ((z - 1)**2 + u*u + 1e-300))
         - 0.5 * u * (np.arctan2(1 + z, u) + np.arctan2(1 - z, u)))
    far = z*z + u*u > 9      # cancellation-free integral form of the same function
    Z, U = z[far, None], u[far, None]
    f[far] = 0.5 * ((1 - XG**2) * (Z*Z - XG**2 + U*U)
                    / (((Z + XG)**2 + U*U) * ((Z - XG)**2 + U*U))) @ WG
    return 1 + qTF**2 / q**2 * f

def transition_sum(q, n, func):
    # sum over spin and k with k inside and k+q outside the Fermi sphere
    kF = gas(n)[0]
    lo = max(-kF, -q / 2)
    g = lambda a: (np.pi * (kF**2 - a*a - max(0.0, kF**2 - (a + q)**2))
                   * func(a * q + q*q / 2))
    cuts = [lo] + ([kF - q] if lo < kF - q < kF else []) + [kF]
    s = sum(quad(g, a, b, epsabs=0, epsrel=1e-11, limit=200)[0]
            for a, b in zip(cuts[:-1], cuts[1:]))
    return 2 * s / (2 * np.pi)**3

n0, e0 = 0.2 * A0**3, 20.0
kF, wp, qTF = gas(n0)
for qq in (0.02, 0.3, 1.0, 1.9, 2.5, 7.0):
    assert abs(transition_sum(qq, n0, lambda D: 2 * D) / (n0 * qq**2) - 1) < 1e-8
    third = transition_sum(qq, n0, lambda D: 2 * D**3) / (n0 * qq**2)
    assert abs(third / (0.6 * kF**2 * qq**2 + qq**4 / 4) - 1) < 1e-8
    for einf in (4.0, 20.0, np.inf):
        E = gap(n0, einf)
        ref = 4*np.pi / qq**2 * transition_sum(qq, n0, lambda D: 2*D / (D*D + E*E))
        assert abs((eps(qq, n0, einf)[0] - 1) / ref - 1) < 1e-7
qt = np.geomspace(1e-3, 50, 400)
assert np.all(eps(qt, n0, np.inf) <= 1 + qTF**2 / qt**2)
for einf in (4.0, 20.0, 200.0):
    assert np.all(eps(qt, n0, einf) < einf)
    assert np.all(eps(qt, n0, einf) < eps(qt, n0, np.inf))
beta = 1.8 * (1 - 1 / e0)**2 / qTF**2
assert abs((1 / eps(1e-3, n0, e0)[0] - 1 / e0) / 1e-6 / beta - 1) < 1e-3

# ---------- Cu+ 3d orbital ----------
mol = gto.M(atom='Cu 0 0 0', basis='def2-tzvp', charge=1, spin=0, verbose=0)
S = mol.intor('int1e_ovlp')
aol = np.concatenate([[mol.bas_angular(b)] * ((2 * mol.bas_angular(b) + 1) * mol.bas_nctr(b))
                      for b in range(mol.nbas)])
def mo_l(C):
    P = C * (S @ C)
    return np.argmax([P[aol == l].sum(0) for l in range(aol.max() + 1)], axis=0)
def get_occ(mo_energy=None, mo_coeff=None):
    occ, ls = np.zeros(len(mo_energy)), mo_l(mo_coeff)
    for l, cnt in ((0, 3), (1, 6), (2, 5)):
        occ[np.where(ls == l)[0][:cnt]] = 2
    return occ
mf = scf.RHF(mol)
mf.chkfile = None
mf.get_occ = get_occ
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
assert mf.mo_energy[mf.mo_occ > 0].max() < mf.mo_energy[mf.mo_occ == 0].min()
sel = (mo_l(mf.mo_coeff) == 2) & (mf.mo_occ > 0)
Dd = mf.mo_coeff[:, sel] @ mf.mo_coeff[:, sel].T
drow = np.where(aol == 2)[0]
idx = drow.reshape(-1, 5)            # columns: xy, yz, z2, xz, x2-y2
val, vec = np.linalg.eigh(Dd[np.ix_(idx[:, 0], idx[:, 0])])
Cp = np.zeros((mol.nao, 5))
for m in range(5):
    Cp[idx[:, m], m] = vec[:, -1] * np.sqrt(val[-1])
assert np.abs(Cp @ Cp.T - Dd).max() < 1e-6
r, wr = panels(np.r_[0, 0.05, 0.1, 0.17, np.arange(0.25, 14.01, 0.25)], 20)
phi = mol.eval_gto('GTOval_sph', np.c_[0 * r, 0 * r, r]) @ Cp
R2 = 4 * np.pi / 5 * (phi**2).sum(1)
assert abs(wr @ (r*r * R2) - 1) < 1e-8
rho = lambda k, q: spherical_jn(k, np.outer(q, r)) @ (wr * r*r * R2)
q, wq = panels([0, .02, .05, .1, .2, .35, .6, 1, 1.5, 2*kF, 2.5, 3.2, 4, 6, 10, 16, 25,
                40, 65, 100], 20)
kern = np.array([(2*k + 1) * 2 / np.pi * wq * rho(k, q)**2 for k in (0, 2, 4)])
slater = lambda einv: kern @ einv
c2, c4 = (float(5 * wigner_3j(2, k, 2, 0, 0, 0)**2) for k in (2, 4))
assert abs(c2 - 2/7) < 1e-12 and abs(c4 - 2/7) < 1e-12
Kof = lambda F: F[0] + 2/7 * (F[1] + F[2])
Dof = lambda F: F[0] + 3/98 * (F[1] + F[2])

dsh = [b for b in range(mol.nbas) if mol.bas_angular(b) == 2]
def eri_d(omega=None):
    sl = (dsh[0], dsh[-1] + 1) * 4
    if omega is None:
        g = mol.intor('int2e', shls_slice=sl)
    else:
        with mol.with_range_coulomb(omega):
            g = mol.intor('int2e', shls_slice=sl)
    c = Cp[drow]
    return np.einsum('pqrs,pa,qb,rc,sd->abcd', g, c, c, c, c, optimize=True)
def invariants(g):
    X = np.einsum('abba->ab', g)
    split = np.mean([X[a, a] - (X[a].sum() - X[a, a]) / 4 for a in range(5)])
    return np.array([np.einsum('aabb->', g) / 25, X.sum() / 5, split, X[0, 4]]), np.diag(X)
predicted = lambda F: np.array([F[0], Kof(F), Dof(F), 5/63 * F[2]])
for om in (None, 0.3, 1.0, 3.0):
    F = slater(np.ones_like(q) if om is None else np.exp(-q*q / (4 * om*om)))
    inv, selfint = invariants(eri_d(om))
    assert np.abs(inv - predicted(F)).max() < 1e-6
    assert np.abs(selfint - F[0] - 4/49 * (F[1] + F[2])).max() < 1e-6
Fb = slater(np.ones_like(q))
inv_b = invariants(eri_d())[0]

# model kernel through analytic integrals: 1 - epsinv expanded in Gaussians (erf kernels)
einv0 = 1 / eps(q, n0, e0)
Fw = slater(einv0)
oms = np.geomspace(0.1, 15, 18)
G = np.exp(-q[:, None]**2 / (4 * oms**2))
cf = np.linalg.lstsq(G, 1 - einv0, rcond=1e-7)[0]
resid = np.abs(G @ cf - 1 + einv0).max()
inv_w = inv_b - sum(c * invariants(eri_d(o))[0] for c, o in zip(cf, oms))
dev = np.abs((inv_w - predicted(Fw)) / inv_b).max()
assert resid < 0.01 and dev < resid    # positive weights bound the error by the fit residual

# bounds on the fractions, gap dependence, size dependence
aTF = slater(q*q / (q*q + qTF**2)) / Fb
scan = [4.0, 10.0, 20.0, 40.0, np.inf]
alph = np.array([slater(1 / eps(q, n0, e)) / Fb for e in scan])
for e, a in zip(scan, alph):
    assert np.all(a > 1 / e) and a[0] < a[1] < a[2] < 1
assert np.all(np.diff(alph, axis=0) < 0) and np.all(alph[-1] > aTF)
w0 = kern[0] / Fb[0]
q2mean = wr @ (r*r * R2**2) / Fb[0]
assert abs(w0 @ q**2 / q2mean - 1) < 1e-4
a_scaled = lambda lam: w0 @ (1 / eps(q / lam, n0, e0))
assert abs((a_scaled(1000.0) - 1 / e0) * 1e6 / (beta * q2mean) - 1) < 1e-2
assert 0 < 1 - a_scaled(0.01) < 0.01 * qTF / Fb[0]
Vp = 2 / np.pi * wq @ (1 - einv0)
assert Vp < qTF and Fw[0] > Fb[0] - Vp
mu = np.sqrt(np.pi) * Vp / (2 * (1 - 1 / e0))
inv_rs = inv_b - (1 - 1 / e0) * invariants(eri_d(mu))[0]
a0 = Fw[0] / Fb[0]
assert abs(inv_rs[0] / inv_b[0] - a0) < 0.25 * (a0 - 1 / e0)
qd = brentq(lambda x: 1 / eps(x, n0, e0)[0] - 2 / e0, 1e-3, 2)
xs, ws = panels([0, qd], 20)
share = 2 / np.pi * ws @ rho(0, xs)**2 / Fb[0]
rms = np.sqrt(wr @ (r**4 * R2))

print(f"Cu+ RHF 3d orbital energy = {mf.mo_energy[sel].mean()*HA:.3f} eV")
print(f"3d rms radius = {rms*A0:.4f} A")
print("bare F0, F2, F4 = %.3f, %.3f, %.3f eV" % tuple(Fb * HA))
print(f"bare K = {Kof(Fb)*HA:.3f} eV, bare Dx = {Dof(Fb)*HA:.3f} eV")
for k, row, f in zip((0, 2, 4), kern, Fb):
    qm = row @ q / f
    print(f"mean q of w{k} = {qm/A0:.3f} 1/A, epsinv there = {1/eps(qm, n0, e0)[0]:.4f}")
print(f"<q^2> of w0 = {q2mean/A0**2:.3f} 1/A^2")
print(f"host n = {n0/A0**3:.2f} 1/A^3, eps_inf = {e0:.0f}, 1/eps_inf = {1/e0:.4f}")
print(f"kF = {kF/A0:.4f} 1/A, qTF = {qTF/A0:.4f} 1/A")
print(f"plasma energy = {wp*HA:.3f} eV, average gap E = {gap(n0, e0)*HA:.3f} eV")
print(f"beta = {beta*A0**2:.4f} A^2, (beta eps_inf)^-1/2 = {1/np.sqrt(beta*e0)/A0:.4f} 1/A")
print(f"epsinv = 2/eps_inf at q = {qd/A0:.4f} 1/A, share of w0 below = {share:.4f}")
for qa in (0.25, 0.5, 1.0, 2.0, 4.0, 8.0):
    x = qa * A0
    print(f"q = {qa:.2f} 1/A: epsinv(eps 4, 20, metal) = {1/eps(x, n0, 4.0)[0]:.4f}, "
          f"{1/eps(x, n0, e0)[0]:.4f}, {1/eps(x, n0, np.inf)[0]:.4f}")
print("screened F0, F2, F4 = %.3f, %.3f, %.3f eV" % tuple(Fw * HA))
print(f"K: screened {Kof(Fw)*HA:.3f} eV, bare/eps_inf {Kof(Fb)/e0*HA:.3f} eV")
print(f"Dx: screened {Dof(Fw)*HA:.3f} eV, bare/eps_inf {Dof(Fb)/e0*HA:.3f} eV")
print(f"Dx in hartree: screened {Dof(Fw):.4f}, bare/eps_inf {Dof(Fb)/e0:.4f}")
print(f"alpha_K = {Kof(Fw)/Kof(Fb):.4f}, alpha_Dx = {Dof(Fw)/Dof(Fb):.4f}")
print(f"alpha_0 from analytic integrals = {inv_w[0]/inv_b[0]:.4f}, fit residual = {resid:.1e}")
print(f"Vp = {Vp*HA:.3f} eV, bound e^2 qTF = {qTF*HA:.3f} eV, F0-Vp = {(Fb[0]-Vp)*HA:.3f} eV")
print(f"removed from F0: model {(Fb[0]-Fw[0])*HA:.3f} eV, global {(1-1/e0)*Fb[0]*HA:.3f} eV")
print(f"range-separated mu = {mu/A0:.4f} 1/A, alpha_0 = {inv_rs[0]/inv_b[0]:.4f}")
print(f"range-separated K = {inv_rs[1]*HA:.3f} eV, Dx = {inv_rs[2]*HA:.3f} eV")
for e, a in zip(scan, alph):
    print(f"eps_inf {e:.0f}: E {gap(n0, e)*HA:.2f} eV, 1/eps {1/e:.3f}, alpha0,2,4 "
          f"{a[0]:.4f} {a[1]:.4f} {a[2]:.4f}, alpha0*eps {a[0]*e:.2f}")
print("Thomas-Fermi bound alpha0,2,4 = %.4f %.4f %.4f" % tuple(aTF))
for na in (0.1, 0.2, 0.4, 0.8):
    a = slater(1 / eps(q, na * A0**3, e0)) / Fb
    assert np.all(a > 1 / e0)
    print(f"n = {na:.1f} 1/A^3, eps_inf 20: alpha0,2,4 = {a[0]:.4f} {a[1]:.4f} {a[2]:.4f}")
for lam in (0.5, 1.0, 2.0, 5.0, 10.0, 30.0):
    print(f"size factor {lam:.1f}: rms {lam*rms*A0:.2f} A, alpha0 = {a_scaled(lam):.4f}")
print("every check passed")
```

Printed output:

```
Cu+ RHF 3d orbital energy = -22.084 eV
3d rms radius = 0.6002 A
bare F0, F2, F4 = 26.187, 11.789, 7.275 eV
bare K = 31.634 eV, bare Dx = 26.771 eV
mean q of w0 = 1.942 1/A, epsinv there = 0.5532
mean q of w2 = 7.600 1/A, epsinv there = 0.9941
mean q of w4 = 13.131 1/A, epsinv there = 0.9994
<q^2> of w0 = 6.325 1/A^2
host n = 0.20 1/A^3, eps_inf = 20, 1/eps_inf = 0.0500
kF = 1.8092 1/A, qTF = 2.0864 1/A
plasma energy = 16.606 eV, average gap E = 3.810 eV
beta = 0.3732 A^2, (beta eps_inf)^-1/2 = 0.3660 1/A
epsinv = 2/eps_inf at q = 0.3997 1/A, share of w0 below = 0.1390
q = 0.25 1/A: epsinv(eps 4, 20, metal) = 0.2642, 0.0714, 0.0142
q = 0.50 1/A: epsinv(eps 4, 20, metal) = 0.3028, 0.1236, 0.0546
q = 1.00 1/A: epsinv(eps 4, 20, metal) = 0.4189, 0.2709, 0.1908
q = 2.00 1/A: epsinv(eps 4, 20, metal) = 0.6532, 0.5683, 0.5077
q = 4.00 1/A: epsinv(eps 4, 20, metal) = 0.9207, 0.9147, 0.9131
q = 8.00 1/A: epsinv(eps 4, 20, metal) = 0.9952, 0.9952, 0.9952
screened F0, F2, F4 = 12.341, 11.306, 7.242 eV
K: screened 17.640 eV, bare/eps_inf 1.582 eV
Dx: screened 12.909 eV, bare/eps_inf 1.339 eV
Dx in hartree: screened 0.4744, bare/eps_inf 0.0492
alpha_K = 0.5576, alpha_Dx = 0.4822
alpha_0 from analytic integrals = 0.4712, fit residual = 2.4e-03
Vp = 18.485 eV, bound e^2 qTF = 30.043 eV, F0-Vp = 7.702 eV
removed from F0: model 13.846 eV, global 24.878 eV
range-separated mu = 1.1976 1/A, alpha_0 = 0.4467
range-separated K = 17.037 eV, Dx = 12.271 eV
eps_inf 4: E 9.59 eV, 1/eps 0.250, alpha0,2,4 0.5769 0.9644 0.9957, alpha0*eps 2.31
eps_inf 10: E 5.54 eV, 1/eps 0.100, alpha0,2,4 0.5010 0.9607 0.9955, alpha0*eps 5.01
eps_inf 20: E 3.81 eV, 1/eps 0.050, alpha0,2,4 0.4713 0.9591 0.9955, alpha0*eps 9.43
eps_inf 40: E 2.66 eV, 1/eps 0.025, alpha0,2,4 0.4532 0.9579 0.9954, alpha0*eps 18.13
eps_inf inf: E 0.00 eV, 1/eps 0.000, alpha0,2,4 0.4181 0.9552 0.9953, alpha0*eps inf
Thomas-Fermi bound alpha0,2,4 = 0.3842 0.8853 0.9596
n = 0.1 1/A^3, eps_inf 20: alpha0,2,4 = 0.5178 0.9750 0.9977
n = 0.2 1/A^3, eps_inf 20: alpha0,2,4 = 0.4713 0.9591 0.9955
n = 0.4 1/A^3, eps_inf 20: alpha0,2,4 = 0.4275 0.9362 0.9912
n = 0.8 1/A^3, eps_inf 20: alpha0,2,4 = 0.3871 0.9061 0.9837
size factor 0.5: rms 0.30 A, alpha0 = 0.6814
size factor 1.0: rms 0.60 A, alpha0 = 0.4713
size factor 2.0: rms 1.20 A, alpha0 = 0.2662
size factor 5.0: rms 3.00 A, alpha0 = 0.1116
size factor 10.0: rms 6.00 A, alpha0 = 0.0694
size factor 30.0: rms 18.01 A, alpha0 = 0.0525
every check passed
```
